How evaporation limits the growth of a chromia scale, part 1

(Sections cited here and not found follow in the second part.)

## Part 1. The thickness as a function of time

Q: Chromia protects an alloy because it thickens more and more slowly. You say that at high temperature the thickness even stops growing. Slowing down is not stopping, so what stops it?

A: A second process that does not slow down. Chromia, Cr2O3, is turned into vapour at its outer face. In dry oxygen the vapour is CrO3:

Cr2O3 + (3/2) O2 → 2 CrO3

When steam is present, a hydroxide forms as well:

Cr2O3 + (3/2) O2 + 2 H2O → 2 CrO2(OH)2

Let x be the scale thickness and t the time. I write the rate of evaporation as v, the thickness of compact oxide removed per unit time. The volume balance per unit area is then

dx/dt = (growth rate) − v

As the scale thickens the growth rate falls, while v stays where it is. Sooner or later the two become comparable.

Q: Why should v not depend on the thickness? Everything else does.

A: The vapour leaves from the outer face, and that face is the same oxide in contact with the same gas whether the scale is thin or thick. At fixed temperature, gas composition and gas flow, nothing at that face changes with x. If any of the three changes, v changes too, and the assumption of a constant v fails. It can also fail if the outer face does not stay pure chromia, as in alloys where manganese forms an outer spinel layer.

Q: And the growth rate? I have seen it written as a constant over x, but I would like a reason.

A: Assume that growth is controlled by diffusion through a compact scale. At depth y in the scale, the flux j of the moving species is driven by the gradient of its chemical potential μ:

j = −L(μ) dμ/dy

Here L is a transport coefficient that may depend on μ, and hence on the position. Assume also that the scale stores a negligible amount of the moving species compared with what passes through it. Then j has the same value at every depth, and integration across the scale gives

j x = −∫ L(μ) dμ

The integral runs between the values of μ at the two faces. If local equilibrium holds at the faces, with the alloy on one side and the gas on the other, these values are fixed and the right side is a constant. So j is inversely proportional to x. Multiplying j by the oxide volume formed per mole transported gives a growth rate k/x, with k > 0. The equation to solve is

dx/dt = k/x − v

The constant k has the unit of length squared per time, and v that of length per time.

Q: Is your k the parabolic constant that people quote?

A: That depends on the convention, and the factor matters. Set v = 0 and separate the variables:

x dx = k dt

With x = 0 at t = 0, integration gives x²/2 = kt, so

x² = 2kt

If a quoted constant K is defined by x² = Kt, then k = K/2. Putting K in place of k would double the limiting thickness found below. A constant defined by weight gain has to be converted to thickness first.

Q: Then find me the thickness at which growth and loss balance.

A: Set dx/dt = 0. Then k/x = v, and the balance lies at

x_L = k/v

For x < x_L growth wins and the scale thickens. For x > x_L evaporation wins and the scale thins. Either way the thickness moves towards x_L, so the balance is stable.

From k and v one can also form a time:

t_c = k/v²

Its unit is (length²/time)/(length²/time²), which is time. I use x_L and t_c as units and define

u = x/x_L
τ = t/t_c = v²t/k

The left side of the rate equation becomes

dx/dt = (x_L/t_c) du/dτ = (k/v)(v²/k) du/dτ = v du/dτ

The growth term becomes k/x = k/(x_L u) = v/u. Dividing the whole equation by v leaves

du/dτ = 1/u − 1 = (1 − u)/u

No parameter is left. Within this model, all scales that start bare follow one curve u(τ).

Q: That curve starts badly. A bare alloy has u = 0, and your rate is infinite there. How can the solution start at all?

A: Ask for the time as a function of thickness instead. For 0 < u < 1 the reciprocal of the rate is

dτ/du = u/(1 − u)

This is zero at u = 0 and perfectly regular there. The infinite slope of u(τ) is the zero slope of τ(u), seen with the axes exchanged. The solution is continuous at τ = 0 and obeys the rate equation for τ > 0.

Physically, no real growth rate is infinite. At very small thickness a reaction at an interface, or the supply of gas, sets the rate instead of diffusion. The formula for k/x should not be trusted there, but little time is spent in that range, as a number in the second part will show.

Q: Then integrate.

A: Add and subtract 1 in the numerator:

u/(1 − u) = [1 − (1 − u)]/(1 − u) = 1/(1 − u) − 1

The integral of 1/(1 − u) is −ln(1 − u), where the minus sign comes from the derivative of 1 − u. Integrating from 0 to u, with both terms zero at the lower limit, gives

τ = −u − ln(1 − u)

Call the right side F(u). It starts at F(0) = 0. Its derivative u/(1 − u) is positive for 0 < u < 1, so F rises steadily, and it tends to infinity as u → 1. Each time τ ≥ 0 therefore belongs to one and only one thickness in the range 0 ≤ u < 1. The limit x_L is approached but not reached in any finite time.

Q: You have given me the time for a given thickness. I wanted the thickness at a given time, and u now stands both inside and outside a logarithm.

A: The logarithm can be removed. Rearrange to

ln(1 − u) = −τ − u

and take the exponential of both sides:

1 − u = exp(−τ − u)

Multiply by exp(u), to bring everything containing u to the left:

(1 − u) exp(u) = exp(−τ)

Now multiply by −exp(−1). On the left the minus sign turns 1 − u into u − 1, and the exponentials combine to exp(u − 1):

(u − 1) exp(u − 1) = −exp(−1 − τ)

With w = u − 1 this reads

w exp(w) = −exp(−1 − τ)

The Lambert function W is defined as the inverse of this product: w = W(z) means w exp(w) = z. It plays the same part here as the logarithm does for exp(w) = z. So u = 1 + W(−exp(−1 − τ)), once it is settled which inverse is meant.

Q: I was about to ask. Does w exp(w) take each value once?

A: No. Let g(w) = w exp(w). Its derivative is

g'(w) = (1 + w) exp(w)

This is negative for w < −1 and positive for w > −1, so g has its minimum at w = −1, where g = −exp(−1). As w → −∞, g tends to zero from below, and g(0) = 0. Each z between −exp(−1) and 0 is therefore reached twice: once with w between −1 and 0, and once with w < −1. The first inverse is the principal branch W0. The second is called W₋₁.

Our argument −exp(−1 − τ) starts at −exp(−1) when τ = 0 and rises towards zero, so it lies in the range with two inverses. The physics decides. The thickness satisfies 0 ≤ u < 1, which means −1 ≤ w < 0, and that is the principal branch. Restoring the units gives

x(t) = (k/v)[1 + W0(−exp(−1 − v²t/k))]

This holds for constant k > 0 and v > 0, x(0) = 0 and t ≥ 0.

Q: I distrust a solution obtained by so many rearrangements. Put it back into the rate equation.

A: First the derivative of W is needed. Differentiate W exp(W) = z with respect to z:

(1 + W) exp(W) W' = 1

Since exp(W) = z/W, this gives

W' = W/[z(1 + W)]

Here z = −exp(−1 − τ). Its derivative is dz/dτ = +exp(−1 − τ) = −z. By the chain rule,

du/dτ = W' dz/dτ = −W/(1 + W)

Now insert W = u − 1. The numerator −W is 1 − u and the denominator 1 + W is u:

du/dτ = (1 − u)/u

This is the rate equation. At τ = 0 the argument is −exp(−1), where W0 = −1, so u = 0 as required.

Q: Nothing in that check used the principal branch. Would the other branch pass as well?

A: It passes the differential equation, and it even starts from u = 0. For τ > 0, however, it has W < −1 and hence u < 0. It describes a negative thickness that becomes more negative, which the equation permits and the scale does not. The condition x ≥ 0 is a real part of the problem, because the rate is singular at the starting point and does not select the branch by itself.

Q: Specimens are rarely bare. What if there is already a film of thickness x0?

A: Let u0 = x0/x_L, and integrate from u0 instead of from zero. For u0 ≠ 1,

τ = −(u − u0) − ln[(1 − u)/(1 − u0)]

The ratio in the logarithm is positive. The constant u = 1 is itself a solution, and the rate is smooth there, so no other solution can cross it; 1 − u keeps the sign of 1 − u0. Taking exponentials,

(1 − u)/(1 − u0) = exp(−τ − u + u0)

Multiply by (1 − u0) exp(u), then by −exp(−1), as before:

(u − 1) exp(u − 1) = (u0 − 1) exp(u0 − 1 − τ)

and therefore

u = 1 + W0((u0 − 1) exp(u0 − 1 − τ))

For u0 > 1 the argument is positive, where the one real inverse is W0, and the scale thins towards x_L. For u0 = 1 the argument is zero, W0(0) = 0, and the scale stays at its limit. For 0 ≤ u0 < 1 the film merely shifts the clock: it behaves like a scale that started bare at a time F(u0) earlier, in units of t_c.

The formula also serves when k and v change in steps, for instance when the furnace is reset. The final thickness of one stage is the initial film of the next.

Q: If evaporation is weak, I should get the parabolic law back. Your formula has v in a denominator, so I cannot simply set v = 0.

A: You can take the limit. At fixed t, small v means small τ and hence small u. Expand the logarithm for |u| < 1:

−ln(1 − u) = u + u²/2 + u³/3 + u⁴/4 + …

The linear term cancels against −u, leaving

τ = u²/2 + u³/3 + u⁴/4 + …

Define s = √(2τ), so that τ = s²/2, and multiply by 2:

s² = u² + (2/3)u³ + (1/2)u⁴ + …

The leading term says u ≈ s, so try u = s + a s² + b s³ + …. To fourth order in s, the powers are

u² = s² + 2a s³ + (a² + 2b) s⁴
u³ = s³ + 3a s⁴
u⁴ = s⁴

The terms in s³ must cancel, so 2a + 2/3 = 0 and a = −1/3. The terms in s⁴ must cancel too:

a² + 2b + 2a + 1/2 = 0

With a = −1/3 this is 1/9 + 2b − 2/3 + 1/2 = 0, so 2b = 1/18 and b = 1/36. Hence

u = s − s²/3 + s³/36 + …

Restore the units. The first term is (k/v)√(2v²t/k) = √(2kt). The second is (k/v)(2v²t/k)/3 = 2vt/3. So

x ≈ √(2kt) − (2/3)vt

As v → 0 at fixed t, the parabolic law returns.

Q: Why two thirds? Evaporation has removed vt, not two thirds of it.

A: Because the thinner scale grows faster and makes up part of the loss. Write x = √(2kt) + δ, with δ small. To first order in δ,

k/x ≈ k/√(2kt) − kδ/(2kt) = k/√(2kt) − δ/(2t)

The first term is the rate of change of √(2kt), so what remains for δ is

dδ/dt = −δ/(2t) − v

Try δ = −ct. Then −c = c/2 − v, so c = 2v/3. The term c/2 = v/3 is the extra growth. One third of the evaporated thickness is replaced by faster growth, to leading order at early times.

Q: And at late times?

A: Go back to 1 − u = exp(−τ − u) and let u approach 1:

1 − u ≈ exp(−1 − τ)

The distance from the limit falls by a factor e in each interval t_c. To see the error, call the true gap d = 1 − u. The same equation gives d = exp(−1 − τ) exp(d), so the estimate is too small by a fraction of about d. It improves as the limit is approached.

## Part 2. Weight, metal loss and the life of the alloy

The symbols carried over are the thickness x, the time t, the growth constant k and the evaporation rate v. The rate equation is dx/dt = k/x − v. Its limiting thickness is x_L = k/v and its time scale is t_c = k/v². With u = x/x_L and τ = t/t_c, a scale that starts bare obeys

τ = −u − ln(1 − u)
u = 1 + W0(−exp(−1 − τ))

At early times x ≈ √(2kt) − 2vt/3.

Q: Give me numbers. I want to know whether this matters within the life of a part.

A: Take a chromia-forming nickel alloy at 1273 K in fast, humid air, with the rough typical values k = 0.2 µm²/h and v = 0.01 µm/h. Then

x_L = 0.2/0.01 = 20 µm
t_c = 0.2/(0.01)² = 2000 h

At t = 2000 h, τ = 1. To find u by hand, iterate u = 1 − exp(−1 − u). Putting 0.841 on the right gives exp(−1.841) = 0.159 and returns u = 0.841. The thickness is 0.841 × 20 = 16.8 µm. At other times, with thicknesses in µm:

t (h) | x | √(2kt) | x + vt
10 | 1.9 | 2.0 | 2.0
100 | 5.7 | 6.3 | 6.7
500 | 11.0 | 14.1 | 16.0
2000 | 16.8 | 28.3 | 36.8
5000 | 19.4 | 44.7 | 69.4

To reach 90 % of the limit takes

t = 2000 × (−0.9 − ln 0.1) = 2000 × 1.403 ≈ 2800 h

I also integrated the rate equation numerically, without using the Lambert function, at these five times and at 1000 h. The largest difference from the formula, relative to the thickness, was 1.8 × 10⁻¹⁰.

Q: At 100 h only a twentieth of t_c has passed. I would have used the parabolic law without a second thought.

A: It would have been 11 % too high, relative to the thickness with evaporation. The early series shows why. The ratio of √(2kt) to x is s/(s − s²/3 + …) ≈ 1 + s/3, with s = √(2τ). At early times this relative error grows as the square root of time, not in proportion to time. At τ = 0.05, s = 0.316 and s/3 is about 0.105; the higher terms supply the rest. At 2000 h the parabolic law is 68 % too high.

Q: Your last column exceeds the thickness. What is x + vt?

A: The thickness of all the oxide ever formed. Integrate the rate equation from 0 to t:

x = ∫ (k/x) dt − vt, so ∫ (k/x) dt = x + vt

At 2000 h, 36.8 µm of oxide has been formed, of which 16.8 µm is still there and 20 µm has evaporated. It is more than the 28.3 µm that would have formed without evaporation, because the thinner scale lets more through.

With constant k and v, the thickness of a scale that starts bare approaches k/v without reaching it in any finite time, while the total oxide formed, x + vt, keeps increasing. What remains is to find what this means for the specimen's weight and the alloy's metal and chromium, and how far the example applies to a real part.
